# Sumi's Dynamical Coherent Potential and the Mean-Field Holstein Polaron

One electron moves on a lattice of equivalent sites, each carrying one oscillator of frequency $\omega_0$:

$$H=\sum_k\varepsilon_k c_k^\dagger c_k+\omega_0\sum_i b_i^\dagger b_i+g\sum_i c_i^\dagger c_i\,(b_i+b_i^\dagger).$$

Atomic units are used in the algebra, so $\hbar=1$. The site energy is zero, the free local density of states is $\rho(\varepsilon)$, and $\omega$ has a small positive imaginary part where needed. Until part (g) the temperature is zero. The quantity sought is the local propagator $G(\omega)=\langle \mathrm{vac}|c_i(\omega-H)^{-1}c_i^\dagger|\mathrm{vac}\rangle$, where the vacuum has neither electron nor phonons.

In the coherent potential approximation (CPA) one site is treated in full, and the others are replaced by a medium with a site-diagonal self-energy $\Sigma$, so that

$$G(\omega)=\int\frac{\rho(\varepsilon)\,d\varepsilon}{\omega-\varepsilon-\Sigma(\omega)}.\tag{1}$$

## (a) Formulate the CPA condition when the scatterer can store energy.

**Solution.** Let the chosen site hold $n$ phonons. The total energy $\omega$ is conserved, so the electron has $\omega-n\omega_0$ left for its motion. The medium does not change $n$. Its propagator from the chosen site back to itself is therefore a diagonal matrix in phonon number,

$$\mathcal G_{nm}=G(\omega-n\omega_0)\,\delta_{nm}.$$

The real site differs from a site of the medium by having the coupling in place of the self-energy. With $X=b+b^\dagger$, the scattering potential is

$$V_{nm}=gX_{nm}-\Sigma(\omega-n\omega_0)\,\delta_{nm}.$$

The propagator $F$ with the real site in place obeys $F=\mathcal G+\mathcal GVF$. Hence

$$F=(1-\mathcal GV)^{-1}\mathcal G=(\mathcal G^{-1}-V)^{-1}=\mathcal G+\mathcal GT\mathcal G,\qquad T=V(1-\mathcal GV)^{-1}.$$

The last form follows from $1+\mathcal GV(1-\mathcal GV)^{-1}=(1-\mathcal GV)^{-1}$.

The electron enters a lattice without phonons. The medium is right on average if the real site causes no extra scattering in that state:

$$T_{00}=0.\tag{2}$$

The other elements need not vanish. They describe an electron that meets a phonon on the chosen site or leaves one there, which is part of the problem being solved and not of the average. At $\omega=-0.3+0.2i$ eV in the example of part (f), $|T_{00}|$ is zero to rounding while $|T_{11}|=0.287$ eV.

## (b) Solve the condition for $\Sigma$.

**Solution.** Since $F_{00}=G(\omega)+G(\omega)^2T_{00}$, condition (2) is the same as $F_{00}=G(\omega)$. Define

$$K(\omega)=\frac1{G(\omega)}+\Sigma(\omega),\qquad K_n=K(\omega-n\omega_0).\tag{3}$$

In $\mathcal G^{-1}-V$ the self-energy joins $1/G$, so $F^{-1}$ has the diagonal $K_n$ and the off-diagonal part $-gX$. The elements of $X$ are $X_{n,n-1}=X_{n-1,n}=\sqrt n$. Let $f_n=F_{n0}$ be the first column of $F$. Then

$$K_0f_0-gf_1=1,\qquad K_nf_n-g\sqrt n\,f_{n-1}-g\sqrt{n+1}\,f_{n+1}=0\quad(n\ge1).$$

Write $f_n=r_nf_{n-1}$ and divide the second equation by $f_{n-1}$:

$$r_n=\frac{g\sqrt n}{K_n-g\sqrt{n+1}\,r_{n+1}}.$$

With $A_n=g\sqrt n\,r_n$ this becomes $A_n=ng^2/(K_n-A_{n+1})$, and the first equation gives $f_0=1/(K_0-A_1)$. The condition $f_0=G$ now reads $1/G=K_0-A_1$. By (3), $1/G=K_0-\Sigma$, so $\Sigma=A_1$:

$$\Sigma(\omega)=\cfrac{g^2}{K(\omega-\omega_0)-\cfrac{2g^2}{K(\omega-2\omega_0)-\cfrac{3g^2}{K(\omega-3\omega_0)-\cdots}}}.\tag{4}$$

Each floor adds one phonon. The factor $n$ is the product of the matrix elements $\sqrt n$ for emission and reabsorption.

The fraction converges for any $g$. An error in $A_{n+1}$ enters $A_n$ multiplied by

$$\frac{\partial A_n}{\partial A_{n+1}}=\frac{ng^2}{(K_n-A_{n+1})^2}=r_n^2 .$$

For large $n$, $K_n\approx-n\omega_0$ and $r_n^2\approx g^2/(n\omega_0^2)$, so the product of these factors falls factorially. This large-$n$ estimate is below one for $n>(g/\omega_0)^2$; at the first floors the factors depend on $\omega$ as well.

## (c) Show that dynamical mean-field theory gives the same equations.

**Solution.** Dynamical mean-field theory (DMFT) replaces the lattice by one site, with its oscillator, coupled to a bath of free levels:

$$H_{\rm imp}=\sum_l\epsilon_l a_l^\dagger a_l+\sum_lV_l(d^\dagger a_l+a_l^\dagger d)+\omega_0b^\dagger b+g\,d^\dagger d\,(b+b^\dagger).$$

The bath is chosen so that the impurity propagator equals the lattice propagator (1) built with the impurity self-energy. For one electron the bath is empty before the electron enters.

Let $\psi$ solve $(\omega-H_{\rm imp})\psi=|d,0\rangle$, with components $\psi_{d,n}$ and $\psi_{l,n}$. The bath rows are

$$(\omega-n\omega_0-\epsilon_l)\,\psi_{l,n}=V_l\,\psi_{d,n}.$$

They do not mix different $n$, because the bath does not touch the oscillator. Inserting $\psi_{l,n}$ into the impurity rows gives

$$\big[\omega-n\omega_0-\Delta(\omega-n\omega_0)\big]\psi_{d,n}-g\sum_mX_{nm}\psi_{d,m}=\delta_{n0},\qquad \Delta(\omega)=\sum_l\frac{V_l^2}{\omega-\epsilon_l}.$$

This is the tridiagonal system of part (b) with $K(\omega)=\omega-\Delta(\omega)$. Its solution is $G_{\rm imp}=1/(K-A_1)$. The impurity self-energy is defined by $G_{\rm imp}^{-1}=\omega-\Delta-\Sigma_{\rm imp}$, so $\Sigma_{\rm imp}=A_1$, which is (4). The requirement $G_{\rm imp}=G$ then gives $K=1/G+\Sigma$, which is (3). Equations (1), (3) and (4) are thus common to both theories for any $\rho$. The bath of DMFT is the CPA medium with the chosen site removed.

Equal equations give equal results if the solution is unique. By (4), $\Sigma(\omega)$ depends on $K$ at lower energies alone. One can start at $\omega-N\omega_0$ far below the spectrum, set $\Sigma=0$ there, and march upward without iteration. To see that the start is forgotten, write the free propagator as $1/(\zeta-\Delta_0(\zeta))$, with $\Delta_0\approx\mu_2/\zeta$ at large $|\zeta|$, where $\mu_2$ is the second moment of $\rho$ and its mean is zero. Then

$$K(\omega)=\omega-\Delta_0(\omega-\Sigma),\qquad \delta K=\Delta_0'\,\delta\Sigma\approx-\frac{\mu_2}{\omega^2}\,\delta\Sigma .$$

An error $\delta K$ enters the next self-energies through the factors $r_n^2$, which at depth $m$ are of order $g^2/(m\omega_0)^2$ for the first floors. Deep levels thus reduce the error at each step, and a finite number of upper levels cannot undo this as $N\to\infty$. The solution with bounded $\Sigma$ at low energy is unique away from isolated poles.

A check that avoids (4) solves the DMFT loop by Lanczos recursion on $H_{\rm imp}$. At $\omega=i$ eV in the example below, both routes give $G=0.0057287-0.7663411\,i$ eV$^{-1}$.

## (d) What does the common solution omit on a real lattice?

**Solution.** Expand $G$ in $g$. At zero temperature there is one electron line, and each phonon line begins and ends on the same site. Under $n$ phonon lines the electron has energy $\omega-n\omega_0$. Call a self-energy diagram a skeleton if it contains no self-energy insertion; its electron lines are then full propagators. The impurity problem sums all diagrams on one site. Its lines $1/K$ become $G$ when the self-energy insertions are absorbed, so it sums all skeletons with every vertex on one site. What is missing is the set of skeletons that involve several sites.

Consider such a skeleton on sites $i$ and $j$. If the vertices on $j$ form one unbroken block, all their phonon lines close inside it. The block is then a self-energy insertion, or the diagram falls apart when one electron line is cut. Neither is allowed. The shortest permitted order is $i,j,i,j$: two crossed phonon lines and three passages between the sites.

Now compare the moments $M_n=\langle i,0|H^n|i,0\rangle$ for nearest-neighbour hopping $-t$ and coordination $z$ on a hypercubic lattice. The crossed diagram needs four factors $g$, three hops, and one more hop to close the path. It first appears in $M_8$. The path may start on the site of the first emission or on that of the second, and the neighbour can be chosen in $z$ ways. Each path contributes $g^4(-t)^4$, so

$$M_8^{\rm lattice}-M_8^{\rm CPA}=2z\,g^4t^4,\tag{5}$$

while $M_0$ to $M_7$ agree. Direct application of $H$ in one, two and three dimensions, with $t=1$ and $g=2$, gives differences of 64, 128 and 192, as (5) requires for $z=2,4,6$.

With $t=t_*/\sqrt z$ and $t_*$ fixed, (5) becomes $2g^4t_*^4/z$ and vanishes for large $z$. On a tree lattice this extends to each order in $g$. Take the bonds that join the sites of a multi-site skeleton, with the electron path closed by its outer legs. Cutting one bond divides the sites into two groups. The closed path crosses the bond an even number of times. Two crossings would leave all phonon lines of one group in an unbroken block, which was excluded. There are at least four crossings, with a factor $t^4\propto z^{-2}$, while the choice of the bond gives at most a factor $z$. Each such bond costs $1/z$. A bond that merely leads from the starting site to the skeleton is crossed twice and costs nothing. The common solution therefore becomes exact, order by order, as $z\to\infty$. At finite $z$ it is an approximation. It neglects the momentum dependence of $\Sigma$, which starts at order $g^4$, and the local part of $\Sigma$ also receives multi-site corrections, from order $g^6$.

## (e) Check the limits of zero bandwidth and weak coupling.

**Solution.** Without hopping, $G=1/(\omega-\Sigma)$ and $K=\omega$. With the electron on the site, and $\alpha=g/\omega_0$,

$$\omega_0b^\dagger b+g(b+b^\dagger)=\omega_0(b^\dagger+\alpha)(b+\alpha)-\frac{g^2}{\omega_0}.$$

This is an oscillator displaced by $\alpha$. Its $n$th state overlaps the undisplaced vacuum with probability $e^{-\alpha^2}\alpha^{2n}/n!$, so (4) must reproduce

$$G(\omega)=e^{-\alpha^2}\sum_{n=0}^\infty\frac{\alpha^{2n}}{n!}\,\frac1{\omega+g^2/\omega_0-n\omega_0}.$$

Numerically the two agree to rounding.

For the weak-coupling limit take the tree lattice at large $z$. Removing a site leaves $z$ separate branches, each contributing $t^2G$ to leading order in $1/z$. With $\zeta=\omega-\Sigma$,

$$G=\frac1{\zeta-t_*^2G}\quad\Rightarrow\quad G=\frac{2}{D^2}\left(\zeta-\sqrt{\zeta^2-D^2}\right),\qquad D=2t_* ,\tag{6}$$

where the root behaves as $\zeta$ at large $|\zeta|$. The free density of states is the semi-ellipse $\rho=2\sqrt{D^2-\varepsilon^2}/(\pi D^2)$. Since $1/G=\omega-\Sigma-D^2G/4$, equation (3) gives

$$K(\omega)=\omega-\tfrac14D^2G(\omega).\tag{7}$$

To order $g^2$ one floor of (4) suffices, with $K$ replaced by the free $1/G$. Then $\Sigma(\omega)\approx g^2G_{\rm free}(\omega-\omega_0)$. For $D=1$ eV and $\omega_0=0.2$ eV the band bottom needs $G_{\rm free}$ at $-1.2$ eV, where the root in (6) is negative:

$$G_{\rm free}=2\left(-1.2+\sqrt{0.44}\right)=-1.07335\ \text{eV}^{-1}.$$

At $g=0.01$ eV the shift is $-1.07335\times10^{-4}$ eV. The full solution gives $-1.07341\times10^{-4}$ eV.

## (f) Find the polaron energy, weight and mass for $D=1$ eV, $\omega_0=0.2$ eV, $g=0.4$ eV.

**Solution.** These are round model parameters for the semi-elliptic band. A state with band energy $\varepsilon$ has the propagator $1/(\omega-\varepsilon-\Sigma(\omega))$. The lowest pole belongs to $\varepsilon=-D$:

$$E_0-\Sigma(E_0)=-D.$$

Expanding the denominator about a pole gives the weight $Z=1/(1-\Sigma')$. Differentiating $E-\Sigma(E)=\varepsilon$ gives $dE/d\varepsilon=1/(1-\Sigma')=Z$. If the lattice has a quadratic band bottom, $\varepsilon=-D+k^2/2m$, the polaron energy is $E_0+Zk^2/2m$, so

$$\frac{m^*}{m}=\frac1Z=1-\Sigma'(E_0).$$

Mass and weight are tied in this way because $\Sigma$ does not depend on $k$.

The root is $E_0=-1.1948$ eV, or $-0.0439$ hartree. The first floor needs $K$ at $E_0-\omega_0=-1.3948$ eV, where $G=-0.9916$ eV$^{-1}$. By (7),

$$K_1=-1.3948+\tfrac14(0.9916)=-1.1469\ \text{eV}.$$

The next level has $K_2=-1.4009$ eV. One and two floors of (4) give

$$\frac{0.16}{-1.1469}=-0.1395\ \text{eV},\qquad \frac{0.16}{-1.1469+0.32/1.4009}=\frac{0.16}{-0.9185}=-0.1742\ \text{eV}.$$

Four floors give $-0.1915$ eV, eight give $-0.1948$ eV, and sixteen leave these digits unchanged. The check is $-1.1948+0.1948=-1.0000$ eV. At this energy the first floor alone supplies about 72% of the self-energy.

The weight is $Z=0.679$ and the mass ratio is 1.47. Other couplings give:

| $g$ (eV) | $E_0$ (eV) | $Z$ | $m^*/m$ |
|---|---|---|---|
| 0.1 | −1.011 | 0.984 | 1.02 |
| 0.2 | −1.044 | 0.933 | 1.07 |
| 0.3 | −1.102 | 0.842 | 1.19 |
| 0.4 | −1.195 | 0.679 | 1.47 |
| 0.5 | −1.386 | 0.151 | 6.63 |

Between 0.4 and 0.5 eV the relaxation energy $g^2/\omega_0$ of a localized electron rises from 0.8 to 1.25 eV and passes $D$, the energy given up by leaving the band bottom. The mass grows by a factor of 4.5 in this interval. The zero-bandwidth overlap $e^{-(g/\omega_0)^2}$ is 0.018 at 0.4 eV and 0.002 at 0.5 eV, far below $Z$. It is no estimate of $Z$ here, where $\omega_0$ is smaller than $D$.

Below $E_0+\omega_0=-0.995$ eV all energies $\omega-n\omega_0$ with $n\ge1$ lie below the spectrum. There $K$ is real, and so is $\Sigma$, apart from possible isolated poles. Just above this threshold the electron can emit a real phonon. The damping starts from zero, as the square root of the distance from threshold, because $\mathrm{Im}\,K_1$ follows the band edge at $E_0$. It can nevertheless rise steeply: $-\mathrm{Im}\,\Sigma$ is 0.33 eV at $10^{-6}$ eV above threshold and 4.6 eV at 0.001 eV, and it is still 2.5 eV at 0.005 eV. Since $|\Sigma|=g^2/|K_1-A_2|$, the denominator there is at most $0.16/2.5\approx0.06$ eV in magnitude, whereas at $E_0$ it is $-0.82$ eV. The large damping comes from this near cancellation.

The undamped states below the threshold hold 0.071 of the local spectral weight. This does not conflict with $Z=0.679$, which is the weight of the single state at the band bottom. Where $\Sigma$ is real, (1) gives the local spectrum $\rho(\omega-\Sigma(\omega))$. It starts from zero at $E_0$ and never exceeds $2/(\pi D)=0.64$ eV$^{-1}$, so a window of 0.2 eV can hold at most 0.13. In this example $\omega-\Sigma$ rises from $-D$ at $E_0$ and passes $+D$ before the threshold (it is about 2.0 eV at 0.001 eV below it), so the undamped states form a complete narrow band that ends below $E_0+\omega_0$.

## (g) Extend the result to finite temperature.

**Solution.** Before the electron enters, a site holds $n$ phonons with probability $p_n=(1-x)x^n$, where $x=e^{-\omega_0/k_BT}$. Starting from $n$ phonons, the total energy is $\omega+n\omega_0$, and with $m$ phonons the electron has $\omega+(n-m)\omega_0$. The CPA condition becomes the thermal average $\sum_np_nT^{(n)}_{nn}=0$. Because $F^{(n)}_{nn}=G(\omega)+G(\omega)^2T^{(n)}_{nn}$ and $\sum_np_n=1$, it is equivalent to $\sum_np_nF^{(n)}_{nn}=G(\omega)$.

The tridiagonal system is now entered at row $n$. Eliminating the rows above and below it, as in part (b), gives

$$G(\omega)=\sum_{n=0}^\infty\frac{p_n}{K(\omega)-U_n-B_n},$$

$$U_n=\cfrac{(n+1)g^2}{K(\omega-\omega_0)-\cfrac{(n+2)g^2}{K(\omega-2\omega_0)-\cdots}},\qquad
B_n=\cfrac{ng^2}{K(\omega+\omega_0)-\cfrac{(n-1)g^2}{K(\omega+2\omega_0)-\cdots}} .$$

$U_n$ describes emission first. $B_n$ describes absorption first and ends after $n$ floors, with $K(\omega+n\omega_0)$, when the site is empty of phonons. At $T=0$, $p_0=1$ and $B_0=0$, and (4) returns.

The bath elimination of part (c) holds for each starting $n$, so CPA and DMFT agree here too. Full inversion of the impurity matrix with an explicit bath confirms the two-sided fractions for $n=0,1,3$. The thermal self-consistency itself was not solved numerically. It requires iteration, because $B_n$ brings in $K$ at energies above $\omega$ and the upward march no longer closes.

## Values computed for the example and the checks

```
half bandwidth D = 1.000 eV, phonon energy w0 = 0.200 eV
main coupling g = 0.400 eV, g^2/w0 = 0.800 eV
impurity inverse minus fractions, worst: 1.4e-15 1/eV
T-matrix at w = -0.3+0.2i eV: |T00| = 5.7e-17, |T11| = 0.2870 eV
lattice moments, hopping t = 1, g = 2, w0 = 3 (units of t^8):
  z = 2: M8 lattice 594538, M8 CPA 594474, difference 64
  z = 4: M8 lattice 784344, M8 CPA 784216, difference 128
  z = 6: M8 lattice 1093566, M8 CPA 1093374, difference 192
zero bandwidth, fraction minus Poisson sum: 4.4e-16 1/eV
g = 0.01 eV: E0+D = -1.07341e-04 eV, 2nd order -1.07335e-04 eV
g = 0.01 eV: m*/m-1 = 1.61851e-04, 2nd order 1.61814e-04
polaron energy E0 = -1.194832 eV = -0.043909 hartree
binding below band bottom = 0.194832 eV
Sigma(E0) = -0.194832 eV
mass ratio m*/m = 1.4719, weight Z = 0.67938
  K(E0-1w0) = -1.146923 eV
  K(E0-2w0) = -1.400870 eV
  K(E0-3w0) = -1.632160 eV
  K(E0-4w0) = -1.853591 eV
  Sigma(E0) with  1 floors = -0.139504 eV
  Sigma(E0) with  2 floors = -0.174198 eV
  Sigma(E0) with  4 floors = -0.191479 eV
  Sigma(E0) with  8 floors = -0.194778 eV
  Sigma(E0) with 16 floors = -0.194832 eV
w = -1.3948+0.0000j eV: G fraction -0.9916360-0.0000000j, DMFT loop -0.9916360+0.0000000j 1/eV
w = 0.0000+1.0000j eV: G fraction 0.0057287-0.7663411j, DMFT loop 0.0057287-0.7663411j 1/eV
spectral moments: 0.9998, 0.0002 eV, 0.4127 eV^2
expected second moment D^2/4+g^2 = 0.4100 eV^2
damping threshold E0+w0 = -0.994832 eV
-Im Sigma at E0+w0/2: 1.4e-09 eV; 0.005 eV above threshold: 2.5227 eV
local spectral weight below threshold = 0.0710
g (eV), g^2/(w0 D), E0 (eV), Z, m*/m, exp(-(g/w0)^2):
  0.1  0.050  -1.01079  0.98371  1.017  0.77880
  0.2  0.200  -1.04396  0.93328  1.071  0.36788
  0.3  0.450  -1.10241  0.84184  1.188  0.10540
  0.4  0.800  -1.19483  0.67938  1.472  0.01832
  0.5  1.250  -1.38640  0.15080  6.631  0.00193
```
